# Symmetry numbers and the scrambling of like dimers into mixed dimers: test program

```python
"""
Result under test: for A2 + B2 <-> 2 AB in an ideal gas,
    K = p_AB^2 / (p_A2 p_B2) = 4
when the reaction energy is zero and all partition-function factors
other than the symmetry numbers sigma cancel.
Symbols: p = partial pressure, a and b = starting pressures of A2 and B2,
xi = extent of reaction as a pressure, dE = E(2 AB) - E(A2) - E(B2),
u = (vibrational quantum)/(kT), J = rotational quantum number.
The example is a model vapour with round parameters, and both like dimers
are assumed to stay gaseous. It does not describe gallium trichloride mixed
with aluminium trichloride: the latter saturates near 0.1 Torr at 350 K and
would partly condense at the pressures used here.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, fsolve

k_B, hbar, e = const.k, const.hbar, const.e
torr = const.torr
T = 350.0                       # K
a, b = 2.0, 1.0                 # Torr
mass_A, mass_B = 180.0, 130.0   # u, monomers as point masses
bond_nm = 0.30                  # distance between the point masses
quantum_A2 = 35.0               # meV, stretch of A2
kT_meV = k_B * T / e * 1e3


# ---- symmetry numbers counted from coordinates of bridged M2X6 dimers ----
def count_rotations(labels, xyz):
    """Number of proper rotations that map the labelled atoms on themselves."""
    r = xyz - xyz.mean(axis=0)
    n = len(r)
    v1, v2 = r[0], r[2]         # a metal and a bridging ligand: not collinear
    frame = np.column_stack([v1, v2, np.cross(v1, v2)])
    count = 0
    for i in range(n):
        for j in range(n):
            if i == j or labels[i] != labels[0] or labels[j] != labels[2]:
                continue
            image = np.column_stack([r[i], r[j], np.cross(r[i], r[j])])
            R = image @ np.linalg.inv(frame)
            if not np.allclose(R @ R.T, np.eye(3), atol=1e-8):
                continue
            if np.linalg.det(R) < 0:
                continue
            moved = r @ R.T
            if all(any(labels[p] == labels[q]
                       and np.allclose(moved[p], r[q], atol=1e-8)
                       for q in range(n)) for p in range(n)):
                count += 1
    return count


xyz = np.array([[1.55, 0, 0], [-1.55, 0, 0], [0, 1.70, 0], [0, -1.70, 0],
                [2.60, 0, 1.80], [2.60, 0, -1.80],
                [-2.60, 0, 1.80], [-2.60, 0, -1.80]])
ligands = ["X"] * 6
sig_A2 = count_rotations(["A", "A"] + ligands, xyz)
sig_B2 = count_rotations(["B", "B"] + ligands, xyz)
sig_AB = count_rotations(["A", "B"] + ligands, xyz)
K_sigma = sig_A2 * sig_B2 / sig_AB**2
assert sig_A2 == 2 * sig_AB and sig_B2 == 2 * sig_AB
assert K_sigma == 4

# ---- K from direct sums over quantum levels, no symmetry number put in ----
mu_A2 = mass_A / 2
force_const = mu_A2 * quantum_A2**2     # shared by all dimers, meV^2 u


def level_sums(m1, m2, identical):
    """Translational mass factor, rotational sum and vibrational sum."""
    mu = m1 * m2 / (m1 + m2)
    inertia = mu * const.atomic_mass * (bond_nm * 1e-9)**2
    theta = hbar**2 / (2 * inertia * k_B * T)
    J = np.arange(0, 4000, 2 if identical else 1)   # even J: spinless bosons
    rot = np.sum((2 * J + 1) * np.exp(-theta * J * (J + 1)))
    u = np.sqrt(force_const / mu) / kT_meV
    vib = np.sum(np.exp(-u * (np.arange(400) + 0.5)))
    return np.array([(m1 + m2)**1.5, rot, vib]), theta, u


q_A2, theta_A2, u_A2 = level_sums(mass_A, mass_A, True)
q_B2, theta_B2, u_B2 = level_sums(mass_B, mass_B, True)
q_AB, theta_AB, u_AB = level_sums(mass_A, mass_B, False)
J_all = np.arange(4000)
rot_all_A2 = np.sum((2 * J_all + 1) * np.exp(-theta_A2 * J_all * (J_all + 1)))
half_ratio = q_A2[1] / rot_all_A2
assert abs(half_ratio - 0.5) < 1e-8

ratios = q_AB**2 / (q_A2 * q_B2)
K_levels = np.prod(ratios)
x = 4 * mass_A * mass_B / (mass_A + mass_B)**2
assert abs(ratios[0] / x**-1.5 - 1) < 1e-12
assert abs(ratios[1] / (4 * x) - 1) < 1e-6
assert abs(ratios[2] / x**0.5 - 1) < 1e-3      # classical limit of vibration
assert abs(K_levels / 4 - 1) < 1e-3
lnK_shift = np.log(K_levels / 4)
lnK_shift_formula = -(u_A2**2 - u_B2**2)**2 / 5760
# the next order in u changes the small shift by under a tenth here
assert abs(lnK_shift / lnK_shift_formula - 1) < 0.15


# ---- explicit list of all pairings of labelled monomers ----
def pairings(items):
    if not items:
        yield []
        return
    first = items[0]
    for i in range(1, len(items)):
        for rest in pairings(items[1:i] + items[i + 1:]):
            yield [first + items[i]] + rest


n_pairings = sum_mixed = sum_like = 0
for dimers in pairings(["A"] * 6 + ["B"] * 4):
    n_AA, n_BB = dimers.count("AA"), dimers.count("BB")
    n_AB = len(dimers) - n_AA - n_BB
    n_pairings += 1
    sum_mixed += n_AB * (n_AB - 1)
    sum_like += n_AA * n_BB
assert sum_mixed == 4 * sum_like


# ---- equilibrium pressures by minimising the free energy ----
def equilibrium(dE_meV):
    def free_energy(xi):
        p = np.array([a - xi, b - xi, 2 * xi])
        sigma = np.array([sig_A2, sig_B2, sig_AB])
        energy = np.array([0.0, 0.0, dE_meV / 2]) / kT_meV
        return np.sum(p * (np.log(p * sigma) - 1 + energy))
    xi = minimize_scalar(free_energy, bounds=(1e-9, min(a, b) - 1e-9),
                         method="bounded", options={"xatol": 1e-10}).x
    return a - xi, b - xi, 2 * xi


p_A2, p_B2, p_AB = equilibrium(0.0)
K_min = p_AB**2 / (p_A2 * p_B2)
y = a / (a + b)
binomial = (a + b) * np.array([y**2, (1 - y)**2, 2 * y * (1 - y)])
# a flat minimum fixes xi only to about the root of machine precision
assert np.allclose([p_A2, p_B2, p_AB], binomial, atol=1e-5)
assert abs(p_AB / 2 - a * b / (a + b)) < 1e-5
assert abs(K_min - 4) < 1e-4

dG_meV = -kT_meV * np.log(K_sigma)
dS_meV = k_B / e * 1e3 * np.log(K_sigma)
dS_molar = const.R * np.log(K_sigma)

# ---- neglected effects for the same vapour ----
mismatch = 10.0                                  # meV
shifted = {}
for dE in (-mismatch, mismatch):
    pa, pb, pab = equilibrium(dE)
    K_dE = pab**2 / (pa * pb)
    assert abs(K_dE / (4 * np.exp(-dE / kT_meV)) - 1) < 1e-4
    shifted[dE] = (K_dE, pab)

H_diss, S_diss = 0.9, 1.5                        # eV, meV/K at 1 bar
D = np.exp(-(H_diss * 1e3 - T * S_diss) / kT_meV) * const.bar / torr


def monomer_balance(p):
    pA, pB = p
    return [pA + 2 * pA**2 / D + 2 * pA * pB / D - 2 * a,
            pB + 2 * pB**2 / D + 2 * pA * pB / D - 2 * b]


guess = np.sqrt(D * binomial[:2])
free_A, free_B = fsolve(monomer_balance, guess, xtol=1e-12)
assert np.allclose(monomer_balance([free_A, free_B]), 0, atol=1e-8)
assert free_A > 0 and free_B > 0
assert abs(free_A / free_B - a / b) < 1e-7       # dimer fractions unchanged
free_fraction = (free_A + free_B) / (2 * (a + b))
p_AB_diss = 2 * free_A * free_B / D

virial = 1.0                                     # nm^3 per molecule, rough size
density = (a + b) * torr / (k_B * T) * 1e-27     # molecules per nm^3
nonideal = density * virial
# assumed value; with the large S_diss above, the prefactor could be up to
# about 1e17 1/s, which would shorten the time to about 1e-4 s
prefactor = 1e13                                 # 1/s
break_time = 1 / (prefactor * np.exp(-H_diss * 1e3 / kT_meV))

print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT_meV:.2f} meV")
print(f"starting pressure of A2: {a:.1f} Torr")
print(f"starting pressure of B2: {b:.1f} Torr")
print(f"symmetry numbers of bridged A2, B2, AB: {sig_A2}, {sig_B2}, {sig_AB}")
print(f"K from symmetry numbers: {K_sigma:.1f}")
print(f"monomer masses A, B: {mass_A:.0f}, {mass_B:.0f} u")
print(f"distance between point masses: {bond_nm:.2f} nm")
print(f"stretch quantum of A2: {quantum_A2:.1f} meV")
print(f"u of A2, B2, AB: {u_A2:.4f}, {u_B2:.4f}, {u_AB:.4f}")
print(f"rotational sum of A2, even J: {q_A2[1]:.1f}")
print(f"rotational sum of A2, all J: {rot_all_A2:.1f}")
print(f"even-J share of the sum: {half_ratio:.6f}")
print(f"mass ratio x: {x:.5f}")
print(f"translational ratio: {ratios[0]:.5f}")
print(f"rotational ratio, with even-J rule: {ratios[1]:.5f}")
print(f"vibrational ratio: {ratios[2]:.5f}")
print(f"K from level sums: {K_levels:.5f}")
print(f"ln(K/4) from level sums: {lnK_shift:.2e}")
print(f"ln(K/4) from leading formula: {lnK_shift_formula:.2e}")
print(f"pairings of 6 A and 4 B monomers: {n_pairings}")
print(f"sum of n_AB(n_AB-1) over pairings: {sum_mixed}")
print(f"sum of n_AA n_BB over pairings: {sum_like}")
print(f"equilibrium pressure of A2: {p_A2:.4f} Torr")
print(f"equilibrium pressure of B2: {p_B2:.4f} Torr")
print(f"equilibrium pressure of AB: {p_AB:.4f} Torr")
print(f"K from minimum of free energy: {K_min:.4f}")
print(f"standard reaction free energy: {dG_meV:.2f} meV")
print(f"standard reaction entropy: {dS_meV:.4f} meV/K")
print(f"standard reaction entropy, molar: {dS_molar:.2f} J/(mol K)")
for dE, (K_dE, pab) in shifted.items():
    print(f"reaction energy {dE:+.0f} meV: K = {K_dE:.3f}, AB = {pab:.3f} Torr")
print(f"dissociation enthalpy, entropy: {H_diss:.1f} eV, {S_diss:.1f} meV/K")
print(f"dissociation constant of A2 and B2: {D:.2e} Torr")
print(f"share of monomers that are free: {100 * free_fraction:.2f} %")
print(f"AB pressure with dissociation: {p_AB_diss:.4f} Torr")
print(f"virial coefficient, rough size: {virial:.1f} nm^3")
print(f"non-ideality, density times virial: {nonideal:.1e}")
print(f"bond-breaking prefactor: {prefactor:.0e} 1/s")
print(f"time to break a dimer at this assumed prefactor: {break_time:.2f} s")
print("all tests passed")
```

Running it gives:

```
temperature: 350 K
thermal energy kT: 30.16 meV
starting pressure of A2: 2.0 Torr
starting pressure of B2: 1.0 Torr
symmetry numbers of bridged A2, B2, AB: 4, 4, 2
K from symmetry numbers: 4.0
monomer masses A, B: 180, 130 u
distance between point masses: 0.30 nm
stretch quantum of A2: 35.0 meV
u of A2, B2, AB: 1.1605, 1.3655, 1.2671
rotational sum of A2, even J: 5844.5
rotational sum of A2, all J: 11689.0
even-J share of the sum: 0.500000
mass ratio x: 0.97399
translational ratio: 1.04033
rotational ratio, with even-J rule: 3.89594
vibrational ratio: 0.98686
K from level sums: 3.99983
ln(K/4) from level sums: -4.32e-05
ln(K/4) from leading formula: -4.66e-05
pairings of 6 A and 4 B monomers: 945
sum of n_AB(n_AB-1) over pairings: 5400
sum of n_AA n_BB over pairings: 1350
equilibrium pressure of A2: 1.3333 Torr
equilibrium pressure of B2: 0.3333 Torr
equilibrium pressure of AB: 1.3333 Torr
K from minimum of free energy: 4.0000
standard reaction free energy: -41.81 meV
standard reaction entropy: 0.1195 meV/K
standard reaction entropy, molar: 11.53 J/(mol K)
reaction energy -10 meV: K = 5.573, AB = 1.429 Torr
reaction energy +10 meV: K = 2.871, AB = 1.234 Torr
dissociation enthalpy, entropy: 0.9 eV, 1.5 meV/K
dissociation constant of A2 and B2: 2.99e-03 Torr
share of monomers that are free: 1.57 %
AB pressure with dissociation: 1.3125 Torr
virial coefficient, rough size: 1.0 nm^3
non-ideality, density times virial: 8.3e-05
bond-breaking prefactor: 1e+13 1/s
time to break a dimer at this assumed prefactor: 0.91 s
all tests passed
```
